**Source independence of a small pinhole's image**

The program tests that the image of one vanishingly small pinhole, divided by its value at the origin, is $|h(\mathbf x)|^2/|h(0)|^2$, where $h$ is the Fourier transform of the lens pupil. Here $K=\mathrm{NA}/\lambda$, $a$ is the pinhole radius at wafer scale, and $\alpha=2\pi aK$. It asserts agreement for six sources, including an off-centre disc and a dark-field ring, with the Airy formula for an ideal lens and with a separate radial integral for a lens with defocus and coma. It also asserts the peak brightness, the two-pinhole and background-leakage formulas, the growth of source differences with hole size, and the rule for an off-centre source. A real-space integral over a finite hole is compared with the pupil integral, and the vector focusing formula with its low-aperture limit. For a 1 nm radius and an ideal lens, the output shows a largest departure from the Airy pattern of $1.5\times10^{-6}$ of the central value. For a 50 nm diameter pinhole, it shows that a rough absorber leakage of $10^{-3}$ of the clear-field intensity exceeds the pinhole's own peak and, when taken in phase with the pinhole's light, makes the image depend clearly on the source again.

## Check in Python

```python
"""
Result under test: the image of one vanishingly small pinhole, divided by its
value at the origin, is |h(x)|^2/|h(0)|^2 for every incoherent Koehler source.
h: amplitude point-spread function, the Fourier transform of the pupil P.
K = NA/wavelength; p: pupil coordinate (|p|<=1); s: source coordinate in the
same units; a: pinhole radius at wafer scale; alpha = 2 pi a K.
All lengths are in nm. Scalar lens and thin mask unless a test says otherwise.
"""
import numpy as np
from scipy.special import j0, j1, jv, jnp_zeros
from scipy.optimize import brentq

WAVELENGTH, NA, REDUCTION = 248.0, 0.50, 4.0
K = NA / WAVELENGTH


def jinc(z):
    """2 J1(z)/z, equal to 1 at z = 0."""
    z = np.maximum(np.abs(z), 1e-9)
    return 2 * j1(z) / z


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def polar(r_in, r_out, n_r, n_t):
    """Quadrature nodes and area weights on a ring or disc."""
    r, w = gauss(r_in, r_out, n_r)
    t = 2 * np.pi * (np.arange(n_t) + 0.5) / n_t
    R, T = np.meshgrid(r, t, indexing="ij")
    W = np.repeat((r * w)[:, None], n_t, axis=1) * 2 * np.pi / n_t
    return np.stack([(R * np.cos(T)).ravel(), (R * np.sin(T)).ravel()], 1), W.ravel()


def source(r_in, r_out, centres=((0.0, 0.0),)):
    q, w = polar(r_in, r_out, 6, 16)
    nodes = np.vstack([q + np.array(c) for c in centres])
    weights = np.tile(w, len(centres))
    return nodes, weights / weights.sum()


SOURCES = {
    "disc 0.3": source(0, 0.3),
    "disc 0.8": source(0, 0.8),
    "annulus 0.5-0.8": source(0.5, 0.8),
    "quadrupole": source(0, 0.15, [(0.5, 0.5), (-0.5, 0.5), (-0.5, -0.5), (0.5, -0.5)]),
    "one-sided disc": source(0, 0.15, [(0.6, 0.0)]),
    "dark-field ring": source(1.1, 1.3),
}
PUPIL, PUPIL_W = polar(0, 1, 24, 48)
IDEAL = np.ones(len(PUPIL), complex)


def fields(a, s_nodes, pupil, pts, pair=None):
    """Image amplitude (clear field = 1) for each point and source node."""
    diff = PUPIL[:, None, :] - s_nodes[None, :, :]
    spectrum = np.pi * a**2 * jinc(2 * np.pi * a * K * np.hypot(diff[..., 0], diff[..., 1]))
    if pair is not None:
        spectrum = spectrum * 2 * np.cos(np.pi * K * pair * diff[..., 0])
    waves = np.exp(2j * np.pi * K * (pts @ PUPIL.T))
    return K**2 * (waves * (PUPIL_W * pupil)) @ spectrum


def image(a, src, pupil, pts, pair=None, leak=0.0):
    nodes, weights = src
    E = fields(a, nodes, pupil, pts, pair)
    if leak:  # used only with the ideal pupil and sources inside it
        E = (1 - leak) * E + leak * np.exp(2j * np.pi * K * (pts @ nodes.T))
    return np.abs(E) ** 2 @ weights


def normalized(a, src, pupil, pts, leak=0.0):
    I = image(a, src, pupil, np.vstack([[0.0, 0.0], pts]), leak=leak)
    return I[1:] / I[0]


def on_x(x):
    x = np.atleast_1d(np.asarray(x, float))
    return np.stack([x, 0 * x], 1)


def airy(r):
    return jinc(2 * np.pi * K * np.asarray(r)) ** 2


def fwhm(profile):
    half = 0.5 * profile(0.0)
    return 2 * brentq(lambda r: profile(r) - half, 50, 450)


ORIGIN = on_x(0.0)
LINE = on_x(np.linspace(-600, 600, 61))
g = np.linspace(-600, 600, 15)
GRID = np.stack([c.ravel() for c in np.meshgrid(g, g)], 1)

# Small-pinhole limit, ideal lens: source sums against the Airy formula.
target = airy(np.hypot(GRID[:, 0], GRID[:, 1]))
limit_error = {}
for a in (2.0, 1.0):
    limit_error[a] = max(np.max(np.abs(normalized(a, s, IDEAL, GRID) - target))
                         for s in SOURCES.values())
assert limit_error[1.0] < 1e-4
assert abs(limit_error[2.0] / limit_error[1.0] - 4) < 0.1

# Lens with defocus and coma: separate one-dimensional radial integral for h.
DEFOCUS_NM, COMA = 300.0, 1.0
DEFOCUS = np.pi * DEFOCUS_NM * NA**2 / WAVELENGTH
rho = np.hypot(PUPIL[:, 0], PUPIL[:, 1])
ABERRATED = np.exp(1j * (DEFOCUS * rho**2 + COMA * rho**2 * PUPIL[:, 0]))


def h_radial(v, defocus, coma):
    r, w = gauss(0, 1, 60)
    v = np.atleast_1d(v)[:, None]
    return (2 * r * w * np.exp(1j * defocus * r**2) * j0(v * r + coma * r**3)).sum(1)


v_line = 2 * np.pi * K * LINE[:, 0]
h_line = h_radial(v_line, DEFOCUS, COMA)
h_zero = h_radial(0.0, DEFOCUS, COMA)[0]
psf_aberrated = np.abs(h_line / h_zero) ** 2
aberrated_error = max(np.max(np.abs(normalized(1.0, s, ABERRATED, LINE) - psf_aberrated))
                      for s in SOURCES.values())
assert aberrated_error < 5e-4
assert np.max(np.abs(psf_aberrated - airy(LINE[:, 0]))) > 0.05

# A finite hole integrated in real space must match the spectral road.
hole, hole_w = polar(0, 100.0, 20, 40)
tilt = np.array([[0.6, 0.3]])
spectral = fields(100.0, tilt, IDEAL, LINE)[:, 0]
distance = np.linalg.norm(LINE[:, None, :] - hole[None, :, :], axis=2)
real_space = (np.pi * K**2 * jinc(2 * np.pi * K * distance)
              * np.exp(2j * np.pi * K * (hole @ tilt[0]))) @ hole_w
assert np.max(np.abs(spectral - real_space)) < 1e-8

# Peak brightness relative to clear field.
peak_small = image(1.0, SOURCES["disc 0.8"], IDEAL, ORIGIN)[0]
assert abs(peak_small / (np.pi * K) ** 4 - 1) < 1e-3

# Two pinholes: the source enters through its Fourier transform.
PAIR = 300.0
pair_mid, pair_mu = {}, {}
for name, sigma in (("disc 0.3", 0.3), ("disc 0.8", 0.8)):
    src = SOURCES[name]
    pair_mid[name] = (image(1.0, src, IDEAL, ORIGIN, pair=PAIR)[0]
                      / image(1.0, src, IDEAL, ORIGIN)[0])
    pair_mu[name] = jinc(2 * np.pi * K * sigma * PAIR)
    assert abs(pair_mid[name] - 2 * airy(PAIR / 2) * (1 + pair_mu[name])) < 1e-3

# Size scaling of the difference between sources.
centred, shifted = source(0, 0.15), SOURCES["one-sided disc"]


def source_gap(a, s1, s2, pupil):
    return np.max(np.abs(normalized(a, s1, pupil, LINE) - normalized(a, s2, pupil, LINE)))


def size_power(s1, s2, pupil):
    return np.log2(source_gap(8.0, s1, s2, pupil) / source_gap(4.0, s1, s2, pupil))


power_centred = size_power(SOURCES["disc 0.3"], SOURCES["annulus 0.5-0.8"], ABERRATED)
power_ideal = size_power(centred, shifted, IDEAL)
power_shifted = size_power(centred, shifted, ABERRATED)
assert abs(power_centred - 4) < 0.15
assert abs(power_ideal - 4) < 0.15
assert abs(power_shifted - 2) < 0.15

# Centroid rule, using the phase gradient of h from the radial integral.
step = 1e-4
slope = (h_radial(v_line + step, DEFOCUS, COMA) - h_radial(v_line - step, DEFOCUS, COMA)) / (2 * step)
slope0 = (h_radial(step, DEFOCUS, COMA) - h_radial(-step, DEFOCUS, COMA))[0] / (2 * step)
phase_term = (np.imag(np.conj(h_line) * slope) / abs(h_zero) ** 2
              - psf_aberrated * np.imag(slope0 / h_zero))
alpha_test = 2 * np.pi * 5.0 * K
rule = alpha_test**2 / 2 * 0.6 * phase_term
actual = normalized(5.0, shifted, ABERRATED, LINE) - normalized(5.0, centred, ABERRATED, LINE)
assert np.max(np.abs(actual - rule)) < 0.03 * np.max(np.abs(actual))

# Background leakage: direct source sum against the mutual-coherence formula.
a_leak = 2.0
b_test = (np.pi * a_leak * K) ** 2
H = b_test * jinc(v_line)
for name, sigma in (("disc 0.3", 0.3), ("disc 0.8", 0.8)):
    formula = b_test**2 + (1 - b_test)**2 * H**2 + 2 * b_test * (1 - b_test) * H * jinc(sigma * v_line)
    direct = image(a_leak, SOURCES[name], IDEAL, LINE, leak=b_test)
    assert np.max(np.abs(direct - formula)) < 2e-3 * b_test**2


def vector_psf(r, na=NA):
    """Azimuth-averaged electric energy density, unpolarized light, in air."""
    th, w = gauss(0, np.arcsin(na), 60)
    c, s = np.cos(th), np.sin(th)
    z = 2 * np.pi * np.atleast_1d(r)[:, None] * s / WAVELENGTH
    base = w * np.sqrt(c) * s
    i0 = (base * (1 + c) * j0(z)).sum(1)
    i1 = (base * s * j1(z)).sum(1)
    i2 = (base * (1 - c) * jv(2, z)).sum(1)
    return i0**2 + 2 * i1**2 + i2**2


radii = np.linspace(0, 600, 61)
low_na = vector_psf(radii * NA / 0.05, 0.05)
assert np.max(np.abs(low_na / low_na[0] - airy(radii))) < 3e-3

# Worked example.
A = 25.0
alpha = 2 * np.pi * A * K
print(f"Wavelength {WAVELENGTH:.0f} nm; NA {NA:.2f}; reduction {REDUCTION:.0f}")
print(f"Pinhole diameter: wafer scale {2*A:.0f} nm, on mask {2*A*REDUCTION:.0f} nm")
print(f"wavelength/NA = {1/K:.1f} nm; alpha = {alpha:.4f}")
zero = brentq(lambda r: j1(2 * np.pi * K * r), 200, 400)
print(f"Airy: FWHM {fwhm(airy):.1f} nm, first zero at r = {zero:.1f} nm")
print(f"Largest error vs Airy, 6 sources, radius 2 nm: {limit_error[2.0]:.2e}")
print(f"Largest error vs Airy, 6 sources, radius 1 nm: {limit_error[1.0]:.2e}")
print("Normalized image, 50 nm pinhole, at r = 100, 150, 200 nm:")
sample = on_x([100, 150, 200])
print("  Airy formula: " + ", ".join(f"{q:.4f}" for q in airy(sample[:, 0])))
for name, src in SOURCES.items():
    print(f"  {name}: " + ", ".join(f"{q:.4f}" for q in normalized(A, src, IDEAL, sample)))
print(f"Aberrated lens: defocus {DEFOCUS_NM:.0f} nm = {DEFOCUS:.3f} rad at edge (small-angle), coma {COMA:.1f} rad")
print(f"  largest error vs its own |h|^2, radius 1 nm: {aberrated_error:.2e}")
two = on_x([-150, 150])
h_two = np.abs(h_radial(2 * np.pi * K * two[:, 0], DEFOCUS, COMA) / h_zero) ** 2
print(f"  |h|^2/|h(0)|^2 at x = -150, +150 nm: {h_two[0]:.4f}, {h_two[1]:.4f}")
for name in ("disc 0.3", "dark-field ring"):
    q = normalized(A, SOURCES[name], ABERRATED, two)
    print(f"  50 nm pinhole, {name}: {q[0]:.4f}, {q[1]:.4f}")
print(f"Power of a in source gap: centred sources, aberrated lens {power_centred:.3f}")
print(f"  shifted source: ideal lens {power_ideal:.3f}, aberrated lens {power_shifted:.3f}")
print(f"  gap from shift, 50 nm pinhole, aberrated: {source_gap(A, centred, shifted, ABERRATED):.2e}")
print("Diameter (nm): FWHM disc 0.3, disc 0.8 (nm); largest gap")
gaps = {}
for d in (50, 100, 200, 400):
    widths = [fwhm(lambda r, s=SOURCES[n]: image(d / 2, s, IDEAL, on_x(r))[0])
              for n in ("disc 0.3", "disc 0.8")]
    gaps[d] = source_gap(d / 2, SOURCES["disc 0.3"], SOURCES["disc 0.8"], IDEAL)
    print(f"  {d}: {widths[0]:.1f}, {widths[1]:.1f}; {gaps[d]:.2e}")
assert gaps[400] > 30 * gaps[50]
print(f"Two pinholes {PAIR:.0f} nm apart: coherence mu; midpoint / single peak")
for name in pair_mid:
    print(f"  {name}: {pair_mu[name]:.4f}; {pair_mid[name]:.4f}")

peak = image(A, SOURCES["disc 0.3"], IDEAL, ORIGIN)[0]
print(f"Peak / clear field: limit formula {(np.pi*A*K)**4:.3e}, disc 0.3 {peak:.3e}")
LEAK_INTENSITY = 1e-3
b = np.sqrt(LEAK_INTENSITY)
print(f"Leakage / clear field (rough input): {LEAK_INTENSITY:.1e}; leakage / peak {LEAK_INTENSITY/peak:.2f}")
for name in ("disc 0.3", "disc 0.8"):
    q = normalized(A, SOURCES[name], IDEAL, on_x(200), leak=b)[0]
    print(f"  with in-phase leakage, {name}, r = 200 nm: {q:.4f}")
od = -2 * np.log10(0.005 * np.sqrt(peak))
print(f"Optical density for a 1% cross term at the peak: {od:.2f}")
vec = vector_psf(radii)
vector_width = fwhm(lambda r: vector_psf(r)[0])
print(f"Vector focusing in air: FWHM {vector_width:.1f} nm, largest change {np.max(np.abs(vec/vec[0]-airy(radii))):.4f}")
defocused = lambda r: abs(h_radial(2 * np.pi * K * r, DEFOCUS, 0.0)[0]) ** 2
print(f"Defocus {DEFOCUS_NM:.0f} nm alone (small-angle): peak factor {defocused(0.0):.4f}, FWHM {fwhm(defocused):.1f} nm")
BLUR = 20.0
gh, gw = np.polynomial.hermite.hermgauss(16)
bx, by = np.meshgrid(np.sqrt(2) * BLUR * gh, np.sqrt(2) * BLUR * gh)
bw = np.outer(gw, gw) / np.pi
blurred = lambda r: np.sum(bw * airy(np.hypot(r + bx, by)))
print(f"Resist blur, rough standard deviation {BLUR:.0f} nm: FWHM {fwhm(blurred):.1f} nm")
cutoff = jnp_zeros(1, 1)[0] * WAVELENGTH / np.pi
print(f"Cutoff diameter of an ideal metal hole on the mask: {cutoff:.1f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Wavelength 248 nm; NA 0.50; reduction 4
Pinhole diameter: wafer scale 50 nm, on mask 200 nm
wavelength/NA = 496.0 nm; alpha = 0.3167
Airy: FWHM 255.2 nm, first zero at r = 302.5 nm
Largest error vs Airy, 6 sources, radius 2 nm: 6.00e-06
Largest error vs Airy, 6 sources, radius 1 nm: 1.50e-06
Normalized image, 50 nm pinhole, at r = 100, 150, 200 nm:
  Airy formula: 0.6600, 0.3742, 0.1488
  disc 0.3: 0.6606, 0.3751, 0.1496
  disc 0.8: 0.6606, 0.3751, 0.1496
  annulus 0.5-0.8: 0.6606, 0.3751, 0.1497
  quadrupole: 0.6606, 0.3751, 0.1497
  one-sided disc: 0.6606, 0.3751, 0.1497
  dark-field ring: 0.6606, 0.3751, 0.1497
Aberrated lens: defocus 300 nm = 0.950 rad at edge (small-angle), coma 1.0 rad
  largest error vs its own |h|^2, radius 1 nm: 3.77e-06
  |h|^2/|h(0)|^2 at x = -150, +150 nm: 0.7454, 0.1880
  50 nm pinhole, disc 0.3: 0.7453, 0.1891
  50 nm pinhole, dark-field ring: 0.7453, 0.1892
Power of a in source gap: centred sources, aberrated lens 4.001
  shifted source: ideal lens 4.000, aberrated lens 2.002
  gap from shift, 50 nm pinhole, aberrated: 1.98e-03
Diameter (nm): FWHM disc 0.3, disc 0.8 (nm); largest gap
  50: 255.5, 255.5; 1.02e-05
  100: 256.3, 256.4; 1.64e-04
  200: 260.1, 260.9; 2.69e-03
  400: 281.2, 296.8; 4.48e-02
Two pinholes 300 nm apart: coherence mu; midpoint / single peak
  disc 0.3: 0.8461; 1.3815
  disc 0.8: 0.2131; 0.9078
Peak / clear field: limit formula 6.287e-04, disc 0.3 6.202e-04
Leakage / clear field (rough input): 1.0e-03; leakage / peak 1.61
  with in-phase leakage, disc 0.3, r = 200 nm: 0.5267
  with in-phase leakage, disc 0.8, r = 200 nm: 0.4598
Optical density for a 1% cross term at the peak: 7.81
Vector focusing in air: FWHM 260.2 nm, largest change 0.0176
Defocus 300 nm alone (small-angle): peak factor 0.9270, FWHM 255.8 nm
Resist blur, rough standard deviation 20 nm: FWHM 258.2 nm
Cutoff diameter of an ideal metal hole on the mask: 145.3 nm
ALL CHECKS PASSED
```
